# Dirac Points, Rotation Protection and Gap Opening in a Na3Bi Model

## The model

Na3Bi is a hexagonal semimetal whose bands near the zone centre come from an even-parity doublet S and an odd-parity doublet P. In the basis

$$S(+\tfrac12),\quad P(+\tfrac32),\quad S(-\tfrac12),\quad P(-\tfrac32),$$

where the bracket gives the angular momentum $J_z$ in units of $\hbar$, take

$$H=\varepsilon\,\mathbb 1+\begin{pmatrix}M&h&0&b^*\\h^*&-M&b^*&0\\0&b&M&-h^*\\b&0&-h&-M\end{pmatrix}.$$

With $k_\pm=k_x\pm ik_y$, $x=k_z^2$ and $y=k_x^2+k_y^2$, the entries are

$$\varepsilon=C_0+C_1x+C_2y,\qquad M=M_0-M_1x-M_2y,$$
$$h=Ak_+,\qquad b=B_3k_zk_+^2.$$

All parameters are real, $M_0,M_1,M_2<0$ and $A\neq0$. This is a one-electron expansion about $k=0$.

For numbers use $C_0=-0.06$ eV, $C_1=0.08$, $C_2=-0.08$, $M_1=M_2=-0.10$ (all eV nm²), $M_0=-0.09$ eV, $A=0.25$ eV nm and $B_3=0.01$ eV nm³. They are round values in the rough regime of Na3Bi, not a fit; $B_3$ is simply chosen.

## Part (a): symmetry and spectrum

**Question.** Show that $H$ respects rotation about $z$, inversion and time reversal. Find its eigenvalues for arbitrary complex $h$ and $b$.

**Answer.** A rotation by $\theta$ acts on the states as $U=e^{-i\theta J_z}$ and sends $k_+$ to $e^{i\theta}k_+$. Symmetry means $H(Rk)=UH(k)U^\dagger$, so the element between $J_z=m$ and $J_z=n$ must acquire the phase $e^{-i\theta(m-n)}$.

- $H_{12}$ has $m-n=-1$ and needs $e^{i\theta}$, which $Ak_+$ supplies.
- $H_{34}$ has $m-n=1$ and needs $e^{-i\theta}$, which $-Ak_-$ supplies.
- $H_{14}$ and $H_{23}$ have $m-n=2$ and need $e^{-2i\theta}$, which $B_3k_zk_-^2$ supplies.

This holds for every $\theta$, hence for the threefold rotation $C_3$.

Inversion is $P=\mathrm{diag}(1,-1,1,-1)$. It requires S–P elements to be odd in $k$ and the others even, as they are.

Time reversal is $T=JK$, with $K$ complex conjugation and $J=\begin{pmatrix}0&1\\-1&0\end{pmatrix}$ acting on the two $2\times2$ blocks. Write the matrix part of $H$ as $\begin{pmatrix}a&D\\D^\dagger&d\end{pmatrix}$. Then

$$J\begin{pmatrix}a^*&D^*\\D^T&d^*\end{pmatrix}J^T=\begin{pmatrix}d^*&-D^T\\-D^*&a^*\end{pmatrix}.$$

This must equal the matrix at $-k$, which gives two conditions:

$$a(-k)=d^*(k),\qquad D(-k)=-D^T(k).\tag{1}$$

The first holds because $h$ is odd. The second holds because $D=b^*\tau_x$ is a symmetric matrix and $b$ is odd, where $\tau_x$ exchanges the two entries of a block.

For the eigenvalues, square the matrix part. Direct multiplication gives $a^2=d^2=(M^2+|h|^2)\mathbb 1$ and $DD^\dagger=D^\dagger D=|b|^2\mathbb 1$. The upper off-diagonal block of the square is

$$aD+Dd=b^*\left[\begin{pmatrix}h&M\\-M&h^*\end{pmatrix}+\begin{pmatrix}-h&-M\\M&-h^*\end{pmatrix}\right]=0.$$

Therefore

$$(H-\varepsilon)^2=f\,\mathbb 1,\qquad f=M^2+|h|^2+|b|^2.$$

The matrix part has zero trace, so $+\sqrt f$ and $-\sqrt f$ occur equally often:

$$E_\pm=\varepsilon\pm\sqrt f,\quad\text{each twofold degenerate.}\tag{2}$$

The specific forms of $h$ and $b$ were not used in this step.

## Part (b): the touching points

**Question.** Find every point where the upper and lower pairs touch, and the dispersion near it.

**Answer.** The separation is $2\sqrt f$, and $f$ is a sum of squares. Touching requires $h=0$. Since $A\ne0$, this forces $y=0$, the rotation axis, where $b$ also vanishes. The remaining condition $M=0$ reads $M_0=M_1k_z^2$, so there are two points:

$$(0,0,\pm k_D),\qquad k_D=\sqrt{M_0/M_1}.$$

They exist because $M_0$ and $M_1$ have the same sign. If $M_0$ rises to zero, the points meet at $k=0$; for $M_0>0$ there are none.

Near a point put $k_z=\eta k_D+q$, with $\eta=\pm1$. Then

$$M=-M_1(2\eta k_Dq+q^2)-M_2y\simeq2\eta|M_1|k_Dq.$$

The coupling $b$ is second order in the in-plane momentum and drops out. With $E_D=C_0+C_1k_D^2$,

$$E_\pm\simeq E_D+2\eta C_1k_Dq\pm\sqrt{(2|M_1|k_Dq)^2+A^2y}.$$

This is a tilted Dirac cone. Without the tilt, its slopes are $\hbar v_z=2|M_1|k_D$ and $\hbar v_\parallel=|A|$. The ratio of the tilt slope to the axial cone slope is $t=C_1/|M_1|$. For $|t|<1$ one band rises and the other falls along the axis, so the cone is not overturned.

The numbers are

$$k_D=\sqrt{0.09/0.10}=0.949\ \mathrm{nm^{-1}},\qquad E_D=-0.06+0.08(0.9)=0.012\ \mathrm{eV},$$

with $\hbar v_z=0.190$ eV nm, or $2.9\times10^5$ m/s, and $v_\parallel=3.8\times10^5$ m/s. The tilt is $t=0.8$. Twelve unrestricted three-dimensional minimizations of the numerically diagonalized gap all ended at one of the two predicted points.

## Part (c): what protects the crossing

**Question.** Find the $C_3$ eigenvalues of the crossing doublets. Show that a small perturbation respecting $C_3$, $P$ and $T$ cannot open a gap at the crossing.

**Answer.** With $\theta=2\pi/3$ the eigenvalue of a state is $\lambda=e^{-2\pi iJ_z/3}$:

$$S(\pm\tfrac12):\ e^{\mp i\pi/3},\qquad P(\pm\tfrac32):\ e^{\mp i\pi}=-1.$$

In degrees, S has phases 300 and 60, while both P states have phase 180. Neither S eigenvalue equals the P eigenvalue.

On the axis the rotation leaves $k$ unchanged, so $UHU^\dagger=H$. Taking the element between basis states $i$ and $j$ gives

$$(\lambda_i\lambda_j^*-1)H_{ij}=0.$$

Every S–P element therefore vanishes. The two S states are also unmixed. The two P states share an eigenvalue, so $C_3$ alone would allow them to mix and split.

The product $PT$ prevents this. Each factor reverses $k$, so $\Theta=PJK$ commutes with $H$ at fixed $k$. Since $P$ and $J$ are real and commute, $\Theta^2=P^2J^2=-1$. An antiunitary operator obeys $\langle u|v\rangle=\langle\Theta v|\Theta u\rangle$. Setting $v=\Theta u$ gives

$$\langle u|\Theta u\rangle=\langle\Theta^2u|\Theta u\rangle=-\langle u|\Theta u\rangle=0.$$

Thus $u$ and $\Theta u$ are orthogonal and have the same energy. Because $\Theta$ does not mix S with P, each $2\times2$ block is a multiple of the identity, and the axial Hamiltonian is

$$H=\mathrm{diag}(E_S,E_P,E_S,E_P).$$

In the unperturbed model $E_S-E_P=2M$, which changes sign at $k_D$. A symmetric perturbation adds a small $\delta$ to this difference. The crossing then moves by about $-\delta/(4|M_1|k_D)$ near $+k_D$, but it survives. A gap needs a change large enough to remove the sign change altogether.

The inversion of order is visible in the computed eigenvectors. At $0.9k_D$ the lower pair has phases 60 and 300 degrees and the upper pair has 180 and 180. At $1.1k_D$ the assignments are exchanged.

## Part (d): does breaking the threefold axis suffice?

**Question.** Keep $P$ and $T$ but break $C_3$. Find all S–P couplings on the axis linear in $k_z$, and decide what each does to the Dirac points.

**Answer.** Inversion makes S–P elements odd in $k_z$, so linear terms are the lowest possible. Let $H_{12}=\alpha k_z$, $H_{34}=\alpha'k_z$, $H_{14}=\gamma k_z$ and $H_{23}=\gamma'k_z$. The first condition in (1) gives $-\alpha k_z=\alpha'^*k_z$, so $\alpha'=-\alpha^*$. The second gives $-\gamma k_z=-\gamma'k_z$, so $\gamma=\gamma'$. Writing $\gamma=\beta^*$, the general result is

$$h=Ak_++\alpha k_z,\qquad b=B_3k_zk_+^2+\beta k_z.$$

These have the form already solved in (2).

The coupling $\alpha$ joins states whose $J_z$ differs by 1, and $\beta$ those differing by 2. A twofold rotation gives the required phase $e^{-i\pi(m-n)}$, which is $-1$ for $\alpha$ and $+1$ for $\beta$. On the axis a constant phase $-1$ forbids the term. A perturbation that reduces the axis to twofold thus allows $\beta$ and excludes $\alpha$.

**Only $\alpha$ present.** First set $B_3=0$. Then $h=0$ at $k_+=-\alpha k_z/A$, where $y=|\alpha|^2k_z^2/A^2$. Inserting this into $M=0$ gives

$$k_z^2=\frac{M_0}{M_1+M_2|\alpha|^2/A^2}.$$

The Dirac points have moved off the axis without acquiring a gap. For $\alpha=0.01$ eV nm, the one at positive $k_z$ lies at $k_x=-0.0379$ and $k_z=0.948$ nm⁻¹.

With $B_3$ restored, the separation at that displaced point is

$$2|B_3k_z|\left|\frac{\alpha k_z}{A}\right|^2=2(0.01)(0.948)(0.0379)^2\ \mathrm{eV}\simeq0.027\ \mathrm{meV}.$$

A search for the smallest separation also gives 0.027 meV. This gap is second order in $\alpha$.

**Only $\beta$ present.** At the original points $M=h=0$, but $b=\pm\beta k_D$. The separation there is $2|\beta|k_D$, first order in the perturbation. At the same strength, $\beta=0.01$ eV nm, it is 18.97 meV. Breaking $C_3$ removes the protection, but whether a sizeable gap follows depends on which coupling is produced.

## Part (e): the smallest direct gap

**Question.** For $\alpha=0$ and $\beta\ne0$, find the smallest vertical separation of the bands and show that no off-axis point has a smaller one for $\beta=0.01$ eV nm.

**Answer.** On the axis write $x_0=k_D^2$. Then $f$ becomes

$$F(x)=M_1^2(x-x_0)^2+|\beta|^2x.$$

Collecting the terms linear in $x$ and completing the square,

$$F=M_1^2[(x-x_m)^2+d^2],\qquad x_m=x_0-\frac{|\beta|^2}{2M_1^2},$$
$$d^2=x_0^2-x_m^2=\frac{|\beta|^2}{M_1^2}\left(x_0-\frac{|\beta|^2}{4M_1^2}\right).$$

If $x_m>0$, that is $|\beta|^2<2M_1^2k_D^2$, the axial minimum lies at $x_m$, and the direct gap is

$$\Delta=2|M_1|d=2|\beta|\sqrt{k_D^2-\frac{|\beta|^2}{4M_1^2}}.\tag{3}$$

For larger $|\beta|$ the axial minimum sits at $k_z=0$, where the coupling vanishes and the separation is $2|M_0|$.

Off the axis define $r=M_2/M_1$ and $s=x+ry$, so that $M=|M_1|(s-x_0)$. Expanding the modulus,

$$|\beta+B_3k_+^2|^2\ge|\beta|^2-2|\beta B_3|y.$$

Multiply by $x$, and use $x=s-ry$ in the term $x|\beta|^2$:

$$f\ge F(s)+y\left[A^2-r|\beta|^2-2x|\beta B_3|\right].\tag{4}$$

Here $r=1$ and $x\le s$. For $s\le100$ nm⁻² the bracket is at least

$$g=0.0625-0.0001-0.0200=0.0424\ \mathrm{eV^2\,nm^2}>0.$$

Hence $f\ge F(s)\ge F(x_m)$. For $s>100$ nm⁻² the mass term alone gives $\sqrt f\ge0.1(100-0.9)\simeq9.9$ eV. That region lies far outside the physical range of the expansion, but the inequality excludes it within the model. The global minimum is on the axis, and the bands are separated at every $k$.

Numerically, $x_m=0.9-0.005=0.895$ nm⁻², so $k_z=0.946$ nm⁻¹, and

$$\Delta=0.02\sqrt{0.9-0.0025}\ \mathrm{eV}=18.95\ \mathrm{meV}.$$

At $\beta=0.05$ eV nm, (3) gives $0.10\sqrt{0.9-0.0625}$ eV $=91.5$ meV, against 94.9 meV from the first-order expression. The correction is then 3.5% of the first-order value. Three-dimensional searches reproduce (3) for both values of $\beta$.

## Part (f): the gap between band edges

**Question.** The term $\varepsilon$ does not affect vertical separations. Does it affect the energy window free of states? Find that window for $\beta=0.01$ eV nm.

**Answer.** It does, because the conduction minimum and valence maximum need not share the same $k$. On the axis, with $u=x-x_m$,

$$E_\pm=C_0+C_1(x_m+u)\pm|M_1|\sqrt{u^2+d^2}.$$

For $E_+$, setting the derivative to zero gives $u/\sqrt{u^2+d^2}=-t$. Squaring and solving, with the sign retained,

$$u=-\frac{td}{\sqrt{1-t^2}},\qquad\sqrt{u^2+d^2}=\frac{d}{\sqrt{1-t^2}}.$$

Substitution gives the conduction edge

$$E_c=C_0+C_1x_m+|M_1|d\,\frac{1-t^2}{\sqrt{1-t^2}}=C_0+C_1x_m+\frac\Delta2\sqrt{1-t^2}.$$

For $E_-$ the sign of $u$ reverses, and the valence edge $E_v$ has the opposite sign before the last term. Thus

$$E_g=E_c-E_v=\Delta\sqrt{1-t^2},\tag{5}$$

provided $|t|<1$ and both extrema have $x>0$. As $|t|$ approaches 1 the extrema separate, and the second proviso eventually fails.

Here $\sqrt{1-0.8^2}=0.6$, so $E_g=0.6(18.95)=11.37$ meV. The edges are $E_c=17.28$ meV at $|k_z|=0.877$ nm⁻¹ and $E_v=5.92$ meV at $|k_z|=1.011$ nm⁻¹.

It remains to exclude off-axis edges. Since $x=s-y$,

$$\varepsilon=C_0+C_1s-0.16y.$$

*Valence band, $s\le100$.* From (4), $E_-\le C_0+C_1s-\sqrt{F(s)}$, which is an axial energy and cannot exceed $E_v$.

*Conduction band, $s\le100$.* From (4), in eV and nm,

$$E_+\ge C_0+C_1s-0.16y+\sqrt{F(s)+gy}.$$

At fixed $s$ the right side is concave in $y$, so its minimum over $0\le y\le s$ lies at an end. At $y=0$ it is an axial energy, at least $E_c$. At $y=s$, where $x=0$, it is at least $E_c$ if

$$\sqrt{(0.1y-0.09)^2+0.0425y}\ge e+0.08y,\qquad e=E_c-C_0=0.0773.$$

The coefficient 0.0425 is $g+|\beta|^2$. Both sides are positive, so squaring is safe. The difference of the squares is

$$0.0036y^2+0.0121y+0.0021>0.$$

*Both bands, $s>100$.* Using $\sqrt f\ge0.1s-0.09$,

$$E_+\ge-0.15+0.18x+0.02y>1.85\ \mathrm{eV},$$
$$E_-\le0.03-0.02s<-1.97\ \mathrm{eV}.$$

Equation (5) is therefore the full band gap of this model for the stated parameters.

## Part (g): reading the result for a real crystal

**Question.** Which effects outside the ideal calculation matter most for observing this gap?

**Answer.** A Dirac momentum near 1 nm⁻¹ and an in-plane velocity of a few $10^5$ m/s are reasonable rough scales for Na3Bi. The axial scale is less certain. Measured axial velocities are very roughly $10^5$ m/s, but they should not be compared directly with the $2.9\times10^5$ m/s found above for the cone without its tilt. With the tilt, the two bands have axial speeds $2k_D(|M_1|\pm C_1)/\hbar$, or $5.2\times10^5$ and $0.6\times10^5$ m/s. Lowering $|M_1|$ at fixed $\beta$ and $k_D$ hardly changes $\Delta$ while the correction in (3) is small, but it increases $t$ if $C_1$ is kept. Once $|t|>1$, (5) no longer applies: the bands of this continuum model overlap in energy, although they remain separated at every $k$. The value of $\beta$ is chosen: in-plane uniaxial strain has the right symmetry to produce it, but the strain required is not determined by this model.

**Lattice periodicity.** Take a rough axial period $c=0.97$ nm. Replace $k_z^2$ by $(4/c^2)\sin^2(k_zc/2)$ and $\beta k_z$ by $\beta\sin(k_zc)/c$. The Dirac momentum becomes 0.986 nm⁻¹ and the axial direct gap 16.8 meV, 11% below the continuum value. Strain can also change $M_0$; a 10% increase of $|M_0|$, with the other continuum parameters fixed, raises $\Delta$ to 19.9 meV.

**Temperature and scattering.** The gap $E_g$ corresponds to 132 K. At 77 K, $k_BT=6.6$ meV is already more than half of it; at 300 K, 25.9 meV exceeds even $\Delta$. A scattering time $\tau=58$ fs gives $\hbar/\tau=E_g$, so resolving the gap calls for a much longer time.

**Doping.** Real crystals contain charged defects, which can move the Fermi level out of the gap. In the model at zero temperature, an electron density of about $2.5\times10^{17}$ cm⁻³ fills the conduction band to 10 meV above its edge. The crystal would then conduct as a metal despite its band gap.

The picture of two separate electron pockets has its own limit. Any path between them crosses $k_z=0$, where $b=0$ and

$$f-(0.09+0.08y)^2=0.0036y^2+0.0301y\ge0.$$

The lowest conduction energy on that plane is therefore $C_0+|M_0|=30$ meV, at $k=0$. The pockets merge 12.7 meV above the conduction edge. The picture therefore holds only while the Fermi energy, measured from the conduction edge, stays below 12.7 meV. Which gap matters depends on the question: thermal excitation across the window free of states is governed by $E_g=11.4$ meV, while a probe that compares the two bands at the same $k$ sees a separation of at least $\Delta=18.95$ meV. The full set of values is in the numerical output.

## Numbers as computed

```
C0: -0.06 eV
C1: 0.08 eV nm^2
C2: -0.08 eV nm^2
M0: -0.09 eV
M1: -0.1 eV nm^2
M2: -0.1 eV nm^2
A: 0.25 eV nm
B3: 0.01 eV nm^3
beta: 0.01 eV nm
alpha (separate case): 0.01 eV nm
kD formula: 0.948683 1/nm
kD from 3D search: 0.948683 1/nm
Dirac energy: 0.012 eV
hbar v along axis: 0.18974 eV nm
v along axis: 2.88e+05 m/s
v in plane: 3.8e+05 m/s
tilt C1/|M1|: 0.8
C3 phases, 0.9 kD, lower pair (deg): [ 60. 300.]
C3 phases, 0.9 kD, upper pair (deg): [180. 180.]
C3 phases, 1.1 kD, lower pair (deg): [180. 180.]
C3 phases, 1.1 kD, upper pair (deg): [ 60. 300.]
gap at original kD: 18.974 meV
direct gap formula: 18.947 meV
direct gap from search: 18.947 meV
kz of direct gap: 0.94604 1/nm
indirect gap formula: 11.368 meV
indirect gap from search: 11.368 meV
kz of conduction minimum: 0.87675 1/nm
kz of valence maximum: 1.0106 1/nm
conduction edge: 17.284 meV
valence edge: 5.9158 meV
beta=0.05 eV nm: direct gap: 91.515 meV
beta=0.05 eV nm: indirect gap: 54.909 meV
bound: s cutoff: 100 1/nm^2
bound: bracket at cutoff: 0.0424 eV^2 nm^2
bound: y^2 coefficient: 0.0036 eV^2 nm^4
bound: y coefficient: 0.012135 eV^2 nm^2
bound: constant: 0.0021272 eV^2
bound: conduction energy beyond cutoff >=: 1.85 eV
alpha only: Dirac kx (B3=0): -0.037917 1/nm
alpha only: Dirac kz (B3=0): 0.94793 1/nm
alpha only: gap with B3: 0.02726 meV
rough lattice period: 0.97 nm
lattice-corrected kD: 0.98582 1/nm
lattice-corrected direct gap: 16.84 meV
direct gap with |M0| up 10%: 19.87 meV
kB T at 4 K: 0.345 meV
kB T at 77 K: 6.64 meV
kB T at 300 K: 25.9 meV
indirect gap / kB: 131.9 K
lifetime where hbar/tau = indirect gap: 57.9 fs
pocket merging above conduction edge: 12.72 meV
chosen filling above conduction edge: 10 meV
electron density at that filling (T=0): 2.5e+17 cm^-3
```
